# The attractive geometric potential of a gently bent nanowire

## 1. A bound state without a gate

A GaAs wire of radius 5 nm is etched into a U. Its section is uniform and no field is applied. In the model below, an electron is nevertheless bound at the bend, 0.039 meV below the lowest energy at which it could travel along the straight arms. The bend acts as a well of depth 0.23 meV. Where does this attraction come from?

The assumptions are these:

- The electron has one isotropic mass $m$, and its wavefunction $\psi$ vanishes on the wall of a circular tube of radius $a$.
- The tube is unstrained and does not overlap itself.
- The centreline has arc length $s$ and curvature $\kappa(s)$, with $\kappa a\ll1$ and $\kappa$ changing little over a length $a$.
- The energy lies well below the second transverse level.

I set $\hbar=m=1$ in the derivation. An energy such as $\kappa^2/8$ regains its units on multiplication by $\hbar^2/m$.

## 2. Coordinates that do not spin

Let $\mathbf c(s)$ be the centreline and $\mathbf T=\mathbf c'$ its unit tangent. Choose two unit normals $\mathbf M_1,\mathbf M_2$ at one end and carry them along so that neither turns about $\mathbf T$, which means $\mathbf M_1'\cdot\mathbf M_2=0$.

Since $\mathbf M_i$ has unit length, $\mathbf M_i'\cdot\mathbf M_i=0$. Hence $\mathbf M_i'$ points along $\mathbf T$. Differentiating $\mathbf M_i\cdot\mathbf T=0$ gives its size:

$$\mathbf M_i'=-k_i\mathbf T,\qquad k_i=\mathbf M_i\cdot\mathbf T',\qquad k_1^2+k_2^2=|\mathbf T'|^2=\kappa^2 .$$

Torsion rotates the pair $(k_1,k_2)$ but leaves the sum of squares alone.

A point in the wire is $\mathbf r=\mathbf c+x\mathbf M_1+y\mathbf M_2$, so

$$d\mathbf r=h\,\mathbf T\,ds+\mathbf M_1dx+\mathbf M_2dy,\qquad h=1-k_1x-k_2y .$$

The three directions are orthogonal and the volume element is $h\,ds\,dx\,dy$. On the inner side of the bend $h<1$, because lines parallel to the centreline are shorter there. The coordinates are single-valued locally as long as $h>0$, which $\kappa a<1$ ensures.

The kinetic energy is

$$\frac12\int\left[\frac{|\partial_s\psi|^2}{h}+h|\partial_x\psi|^2+h|\partial_y\psi|^2\right]ds\,dx\,dy .$$

Integrating by parts and dividing by the weight $h$ gives the Laplacian

$$\nabla^2\psi=\frac1h\left[\partial_s\!\left(\frac{\partial_s\psi}{h}\right)+\partial_x(h\,\partial_x\psi)+\partial_y(h\,\partial_y\psi)\right].$$

## 3. Removing the weight

To squeeze onto the line we need an amplitude whose square is a probability per $ds\,dx\,dy$. Set

$$\psi=h^{-1/2}\phi,\qquad \int|\psi|^2h\,ds\,dx\,dy=\int|\phi|^2ds\,dx\,dy .$$

The equation for $\phi$ follows on multiplying $-\frac12\nabla^2\psi=E\psi$ by $h^{1/2}$.

**Transverse part.** Subscripts denote derivatives. First,

$$h\,\partial_x(h^{-1/2}\phi)=h^{1/2}\phi_x-\tfrac12h^{-1/2}h_x\phi .$$

Differentiate again, using $h_{xx}=0$:

$$h^{1/2}\phi_{xx}+\tfrac12h^{-1/2}h_x\phi_x-\tfrac12h^{-1/2}h_x\phi_x+\tfrac14h^{-3/2}h_x^2\phi .$$

The first derivatives cancel. The remaining prefactor is $h^{1/2}/h=h^{-1/2}$, which leaves $\phi_{xx}+h_x^2\phi/(4h^2)$. The $y$ part has the same form. Since $h_x=-k_1$ and $h_y=-k_2$, the two extra terms add up to $\kappa^2\phi/(4h^2)$. The kinetic factor $-\frac12$ turns this into the potential $-\kappa^2/(8h^2)$. The 8 is thus a 4 from the two square roots and a 2 from the kinetic energy.

**Longitudinal part.** Here

$$h^{-1}\partial_s(h^{-1/2}\phi)=h^{-3/2}\phi_s-\tfrac12h^{-5/2}h_s\phi .$$

Differentiating and multiplying by $h^{-1/2}$ gives

$$h^{-2}\phi_{ss}-2h^{-3}h_s\phi_s-\frac{h_{ss}}{2h^3}\phi+\frac{5h_s^2}{4h^4}\phi .$$

The coefficient 2 is $\frac32+\frac12$, and the first two terms are $\partial_s(h^{-2}\phi_s)$.

Collecting everything, with no approximation so far,

$$H=-\tfrac12\partial_s h^{-2}\partial_s-\tfrac12(\partial_x^2+\partial_y^2)+V,$$

$$V=-\frac{\kappa^2}{8h^2}+\frac{h_{ss}}{4h^3}-\frac{5h_s^2}{8h^4}.$$

## 4. The squeeze

The transverse operator has the ground state $\chi\propto J_0(jr/a)$, where $j$ is the first zero of $J_0$, and the energy $E_\perp=j^2/(2a^2)$. The gap to the next transverse level also grows as $1/a^2$. Write $\phi=f(s)\chi(x,y)$ and average $H$ over $\chi^2$.

As $a\to0$, $h\to1$, while $h_s$ and $h_{ss}$, being linear in $x$ and $y$, vanish. What survives is

$$-\tfrac12f''-\frac{\kappa^2}{8}f=(E-E_\perp)f .$$

In ordinary units this is

$$-\frac{\hbar^2}{2m}f''-\frac{\hbar^2\kappa^2}{8m}f=(E-E_\perp)f .$$

Terms linear in $x,y$ average to zero in a circular section. They do couple $\chi$ to higher states, with a strength of order $a$. Second-order perturbation theory squares this and divides by a gap of order $1/a^2$, so the energy changes by order $a^4$.

The energy $E_\perp$ diverges in the squeeze and must be subtracted. This is harmless only if $a$ is the same all along the wire.

**What the electron gains.** Consider a ring of constant curvature, with $x$ pointing inwards and $h=1-\kappa x$. Suppose $\psi$ kept the straight-wire profile $\chi$. Its energy would be

$$\frac{\frac12\int h|\nabla\chi|^2dx\,dy}{\int h\chi^2dx\,dy}=E_\perp,$$

because the terms with $x$ vanish by symmetry. There would be no shift. The choice $\phi=\chi$, that is $\psi=\chi/\sqrt h\approx\chi(1+\kappa x/2)$, gives $E_\perp-\langle\kappa^2/(8h^2)\rangle$ instead. The energy is lowered because the wavefunction leans towards the inside of the bend.

On a ring of radius $R$, single-valuedness requires $f=e^{iMs/R}$ with integer $M$, and

$$E-E_\perp=\frac{M^2}{2R^2}-\frac1{8R^2}.$$

Constant curvature therefore shifts all these levels equally, at this order. A force along the wire requires $\kappa$ to vary.

## 5. How thin is thin?

For a planar bend, expand with $h=1-\kappa x$ up to $x^2$:

$$h^{-2}\approx1+2\kappa x+3\kappa^2x^2,$$

$$\frac{h_{ss}}{4h^3}\approx-\frac{\kappa''x}{4}(1+3\kappa x),\qquad -\frac{5h_s^2}{8h^4}\approx-\frac58\kappa'^2x^2 .$$

With $\sigma=\langle x^2\rangle=0.109\,a^2$ for the round section, averaging adds to the centreline operator

$$\delta H=-\tfrac12\partial_s(3\kappa^2\sigma)\partial_s-\sigma\left(\tfrac38\kappa^4+\tfrac34\kappa\kappa''+\tfrac58\kappa'^2\right).$$

The relative correction is of order $(a/\ell)^2$, where $\ell$ is the length scale of the bend. The formula needs a smooth $\kappa$: at an abrupt jump of curvature $\kappa'^2$ cannot be integrated.

A ring with $a=1$ and $\kappa=0.2$ tests the constant-curvature part. The formula gives

$$-\frac{0.2^2}{8}\left(1+3\times0.2^2\times0.10903\right)=-0.0050654 .$$

The ground state of the full ring, computed with the original $\psi$, is shifted by $-0.0050667$.

## 6. Sections that are not round

Let the section turn relative to $\mathbf M_1,\mathbf M_2$ at the rate $\omega$, and let $x,y$ now be axes fixed in the section. A point at rest in the old frame moves in the new one with $dx/ds=\omega y$ and $dy/ds=-\omega x$. The old $\partial_s$ therefore becomes

$$\partial_s-\omega\Lambda,\qquad \Lambda=x\partial_y-y\partial_x .$$

For real $f$, the leading longitudinal energy is

$$\tfrac12\int(f'\chi-\omega f\Lambda\chi)^2ds\,dx\,dy=\tfrac12\int(f'^2+\omega^2Cf^2)\,ds,\qquad C=\int(\Lambda\chi)^2dx\,dy .$$

The cross term contains $\int\chi\Lambda\chi\,dx\,dy=\frac12\int\Lambda(\chi^2)\,dx\,dy$. It vanishes because $\Lambda$ is a divergence-free flow and $\chi=0$ on the wall. The leading potential is then

$$-\frac{\kappa^2}{8}+\frac{\omega^2C}{2}.$$

For a circle $\Lambda\chi=0$, so $C=0$ and torsion drops out. For an ellipse with semi-axes 1 and 0.6, $C=0.336$, and the two terms cancel at $\omega=0.863\,\kappa$.

A helix with $\kappa=0.05$ and torsion 0.075 shows both cases, in units where the larger semi-axis is 1. With a round section, the full calculation for the state uniform along the helix gives a shift of $-3.126\times10^{-4}$, against $-\kappa^2/8=-3.125\times10^{-4}$. If the ellipse keeps its orientation to the direction of bending, then $|\omega|$ equals the torsion. The formula gives $+6.32\times10^{-4}$ and the full calculation $+6.33\times10^{-4}$. The net potential is now repulsive, so a bend does not attract the electron in every thin wire.

## 7. The U-bend solved

Take the planar bend $\kappa=\kappa_0\,\mathrm{sech}(s/L)$. Its tangent turns through

$$\int\kappa\,ds=\pi\kappa_0L .$$

With $u=s/L$, the centreline equation is

$$-\frac1{2L^2}f_{uu}-\frac{\kappa_0^2}{8}\,\mathrm{sech}^2u\,f=\varepsilon f,\qquad\varepsilon=E-E_\perp .$$

Try $f=\mathrm{sech}^\lambda u$. Then $f_u=-\lambda\tanh u\,f$, and, since $\tanh^2u=1-\mathrm{sech}^2u$,

$$f_{uu}=(\lambda^2\tanh^2u-\lambda\,\mathrm{sech}^2u)f=\left[\lambda^2-\lambda(\lambda+1)\mathrm{sech}^2u\right]f .$$

The $\mathrm{sech}^2$ terms must cancel, and the constant gives the energy:

$$\lambda(\lambda+1)=\frac{(\kappa_0L)^2}{4},\qquad \varepsilon=-\frac{\lambda^2}{2L^2},\qquad \lambda=\frac{-1+\sqrt{1+(\kappa_0L)^2}}2 .$$

The positive root makes $f$ normalizable. Having no nodes, $f$ is the ground state.

For a slight bend, $\kappa_0L\ll1$, we get $\lambda\approx(\kappa_0L)^2/4$ and $\varepsilon\approx-\kappa_0^4L^2/32$. The state is still bound, but its energy is a small fraction $(\kappa_0L)^2/4$ of the well depth. A turn of more than $\pi$ would make the planar arms cross, so the family ends at $\kappa_0L=1$.

**The numbers.** The example has $\kappa_0L=1$ and $L=25$ nm, so the smallest bend radius is also 25 nm. The arms become parallel, with centrelines 78.5 nm apart. The rough GaAs mass $0.067\,m_e$ gives $\hbar^2/m=1.137$ eV nm², and the well depth is

$$\frac{\hbar^2\kappa_0^2}{8m}=\frac{1.137}{8\times25^2}\ \text{eV}=0.227\ \text{meV}.$$

With $\lambda=(\sqrt2-1)/2=0.2071$, the binding energy is

$$\frac{\hbar^2\lambda^2}{2mL^2}=\frac{1.137\times0.2071^2}{2\times25^2}\ \text{eV}=0.0390\ \text{meV}.$$

This is about 17% of the depth. Far from the bend the amplitude falls as $e^{-\lambda|s|/L}$, with decay length $25/0.2071\approx121$ nm. The arms must be several times longer than that for the state to be isolated.

**Against the full wire.** The three-dimensional problem was also solved with the original $\psi$ and with arms ending at $|s|=60L$. For $a/L=0.2$ the binding is 0.0393 meV, or 0.46 K, which is 0.7% above the centreline value.

The correction of section 5 accounts for nearly all of this difference. In units of $1/L^2$ the centreline energy is $-0.0214466$. The correction is $-0.003791\,(a/L)^2=-0.0001516$, and the full energy is $-0.0216001$. The remainder is $-1.8\times10^{-6}$. Halving $a$ at fixed bend reduces it by a factor of 16.2, close to the 16 expected of a fourth-order term.

## 8. Beside a real channel

A radius of 5 nm is small for GaAs, and a 25 nm bend is tight. At fixed shape the well depth and binding scale as $1/R^2$, so a 250 nm bend has a hundredth of both. The material parameters used below are rough. The constant radius is a demanding assumption. If the radius is smaller by 0.28 nm around the whole circumference, $E_\perp$ rises from 131.5 meV by 16.1 meV, some 70 times the geometric depth. A change of 0.0043 nm already shifts $E_\perp$ by that depth.

**Temperature, field and filling.** At 300 K, $k_BT=25.9$ meV. Even at 4.2 K it is 0.36 meV, more than the well depth. An axial field of 91 V/cm drops the potential energy by the full depth over 25 nm, whereas 0.1 V across 10 nm is already $10^5$ V/cm. The bound state is more delicate still: about 3 V/cm drops the potential energy by the binding energy over one decay length of 121 nm. For non-interacting electrons in a straight wire, a Fermi energy equal to the depth means $k_F=\kappa_0/2$. With two spins the line density is $2k_F/\pi=\kappa_0/\pi$, or $1.3\times10^5$ per cm: one electron per 79 nm.

**Band shape and barrier.** Suppose the parabolic energy $G$ is replaced by $E$ with $E(1+\alpha E)=G$. A small change of $G$ is then reduced by $dE/dG=1/\sqrt{1+4\alpha G}$. For $\alpha=0.64$/eV and $G=E_\perp$ this factor is 0.865, so both depth and binding shrink by about 14%. This replacement keeps the band isotropic. In real GaAs the terms of fourth order in the wavevector also depend on direction. In a wire this thin, a rough first-order estimate puts the resulting difference in subband edge between the [100] and [110] directions at about half a meV to one meV. A bend that joins these directions then changes the edge by more than the geometric depth. A 3 eV barrier with the same mass lowers $E_\perp$ to 111 meV. In a uniform wire this is a constant offset. The term $-\kappa^2/8$ came from the kinetic energy, so it survives if the wavefunction dies out well before $h$ reaches zero.

**Image charge.** A wire surrounded by vacuum or oxide has a lower permittivity outside than inside, and the electron polarizes the wall. For a charge on the axis of a straight wire of radius 5 nm and permittivity 12.9, this self-energy is about 66 meV in vacuum and 17 meV in a surrounding of permittivity 3.9. It changes at the bend, roughly by $+0.1$ meV in vacuum and $-0.03$ meV in the second case. In vacuum this is a repulsion of nearly half the geometric depth, larger than the binding energy. The model leaves it out.

**Strain.** A wire bent elastically to a 25 nm radius would have 20% strain at its surface, far outside this treatment. Take a 500 nm bend instead, with 1% surface strain. A deformation potential $D=7$ eV and Poisson ratio $\nu=0.31$ tilt the band edge across the section by $D(1-2\nu)x/R$ in magnitude. The tilt averages to zero in first order, but in second order it lowers the energy by 0.38 meV. The geometric term at this radius is 0.00057 meV, smaller by a factor of several hundred. Both shifts vary as $\kappa^2$ while the tilt is weak, so a gentler bend does not help. This is why the example is etched into shape.

**Anisotropic mass.** Consider one silicon valley with masses 0.92 and 0.19 $m_e$ in a wire of the same radius. $E_\perp$ is 46.4 meV when the wire runs along the heavy axis and 27.5 meV when it runs across it. A bend joining these directions changes the subband edge of this valley by 18.9 meV, whatever its radius of curvature. This applies to valleys whose heavy axis lies in the plane of the bend. For a bend in a (001) plane the valleys with their heavy axis normal to the plane are crossed at right angles everywhere. Their edge stays at 27.5 meV all along the bend, and in this model no valley lies lower. The geometric potential can be read off as a separate small term only when the effects of orientation, strain, width, image charge and stray charge on the surface are absent or known to much better than the geometric depth itself. The numerical output below lists most of the values used here.

## Values computed for the example and the checks

```
TESTS (hbar = m = 1)
torus, a=1, kappa=0.2: full shift -0.0050667
  formula with first correction -0.0050654
helix, kappa=0.05, torsion=0.075, a=1: full shift -3.1256e-04
  -kappa^2/8 = -3.1250e-04
same helix, ellipse 1 x 0.6: full shift 6.3347e-04
  formula 6.3154e-04, twist constant C = 0.3357
  twist rate / curvature that cancels: 0.863
<x^2>/a^2 in round section: 0.10903
U-bend, L=1: lambda = 0.20711, line energy -0.0214466
  line energy by diagonalization -0.0214466
  first correction / a^2 = -0.003791
  a=0.2: full -0.0216001, remainder -1.82e-06
  a=0.1: full -0.0214846, remainder -1.13e-07
  ratio of remainders 16.19
EXAMPLE: etched GaAs U-bend
mass 0.067 m_e, a = 5.0 nm, R_min = 25.0 nm, L = 25.0 nm
hbar^2/m = 1.1373 eV nm^2
distance between centrelines of the arms 78.5 nm
E_perp = 131.5 meV, next subband +202.4 meV
well depth = 0.2275 meV = 2.64 K
binding, centreline equation = 0.03903 meV
binding, full wire = 0.03931 meV = 0.456 K
relative difference 0.72 %
decay length of amplitude = 120.7 nm
NEGLECTED EFFECTS (rough material inputs)
kT at 300 K = 25.85 meV, at 4.2 K = 0.362 meV
nonparabolicity 0.64 /eV: well depth times 0.865
barrier 3.0 eV, same mass: E_perp = 111.2 meV
radius smaller by 0.28 nm: E_perp up 16.1 meV
radius change that equals well depth = 0.00432 nm
axial field dropping the depth over L = 91.0 V/cm
line density with Fermi energy = depth: 1.273e+05 /cm
surface strain if bent elastically to R_min: 20 %
elastic bend R = 500 nm, strain 1.0 %,
  deformation potential 7.0 eV, Poisson ratio 0.31:
  strain shift -0.3788 meV
  geometric shift -0.000569 meV
  ratio 666
silicon valley, masses 0.92 and 0.19 m_e, same radius:
  E_perp, wire along heavy axis 46.4 meV
  E_perp, wire across heavy axis 27.5 meV
```
